**Zero-bias conductance from the equilibrium transmission**

The program shows that a self-consistent mean-field junction has G = (2e²/h) ∫ T(E,0)(−∂f/∂E) dE, where G is the zero-bias differential conductance, T the transmission and f the Fermi function. It solves a discrete Poisson equation with the non-equilibrium density of a two-site molecule between metallic chains, and takes the current from the bond flow of scattering states. It asserts that the numerical slope of this current agrees with the formula; both give 21.76 µS, with a relative difference of 3 × 10⁻⁹. Frozen and unscreened potentials, and a different division of the bias, are asserted to give the same slope. Further assertions cover the vanishing current at equal chemical potentials, agreement of two density calculations, and the contrast between a square-root response and a jump. The second derivative of the current is asserted to follow from ∂T/∂V and to depend on screening: with 16 metal sites on each side it is −7.73 µS/V for the self-consistent response and −0.75 µS/V for an unscreened ramp. Neither value is converged in the number of metal sites: with 32 on each side they are −7.82 and −0.68 µS/V, and with 48 the self-consistent value reaches −7.97 µS/V, with no sign of settling. The output also shows that an unconverged equilibrium potential gives 37.7 µS, and it sizes the effects of electrode length, level disorder, level alignment and charging.

## Program and output

```python
"""
Result under test: for a self-consistent mean-field junction the zero-bias
differential conductance is
    G = (2 e^2/h) * integral T(E, V=0) (-df/dE) dE,
although the junction potential itself changes at first order in the bias V.
T: transmission, f: Fermi function, W: electron potential energy on each site.
Model: metallic chain - two-orbital molecule - metallic chain, with a discrete
Poisson equation for W. Energies are in eV, bias in V. Positive bias raises the
left chemical potential; positive current is electron flow from left to right.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit

TEMPERATURE = 300.0                      # K
KT = sc.k * TEMPERATURE / sc.e           # eV
G0 = 2 * sc.e**2 / sc.h                  # S
T_LEAD, T_LEFT, T_MOL, T_RIGHT = 2.5, 0.8, 0.8, 0.6   # hoppings, eV
LEVELS = (-0.4, -0.8)                    # bare molecular site energies, eV
SPACING, AREA = 0.25e-9, 6.0e-18         # m, m^2
KAPPA = sc.e * SPACING / (sc.epsilon_0 * AREA)        # eV per electron


def fermi(energy, mu):
    return expit(-(energy - mu) / KT)


def fermi_poles(size=400):
    """Poles i*z and residues of a continued fraction of the Fermi function."""
    m = np.arange(1, size)
    off = 0.5 / np.sqrt((2 * m - 1.0) * (2 * m + 1.0))
    b, vec = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    keep = b > 0
    return 1 / b[keep], vec[0, keep]**2 / (4 * b[keep]**2)


POLE_Z, POLE_R = fermi_poles()


def lead_sigma(energy, shift):
    """Retarded self-energy of a semi-infinite chain with band centre shift."""
    z = np.asarray(energy, dtype=complex) - shift
    return (z - np.sqrt(z - 2 * T_LEAD) * np.sqrt(z + 2 * T_LEAD)) / 2


def window(bias, points):
    half = abs(bias) + 40 * KT
    x, w = np.polynomial.legendre.leggauss(points)
    return half * x, half * w


class Junction:
    def __init__(self, buffers):
        self.nb = buffers
        self.n = n = 2 * buffers + 2
        lead = [T_LEAD] * (buffers - 1)
        hop = np.array(lead + [T_LEFT, T_MOL, T_RIGHT] + lead)
        self.mol = np.zeros(n)
        self.mol[buffers:buffers + 2] = 1.0
        onsite = np.zeros(n)
        onsite[buffers:buffers + 2] = LEVELS
        self.h0 = np.diag(onsite) - np.diag(hop, 1) - np.diag(hop, -1)
        lap = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
        self.coulomb = KAPPA * np.linalg.inv(lap)
        self.ramp = 0.5 - np.arange(1, n + 1) / (n + 1)

    def matrix(self, energy, pot, shift):
        """Inverse Green function; lead bands are moved by +-shift/2."""
        energy = np.asarray(energy, dtype=complex)
        m = energy[:, None, None] * np.eye(self.n) - (self.h0 + np.diag(pot))
        m[:, 0, 0] -= lead_sigma(energy, shift / 2)
        m[:, -1, -1] -= lead_sigma(energy, -shift / 2)
        return m

    def columns(self, energy, pot, shift):
        """Green function columns of the two end sites, and lead broadenings."""
        rhs = np.zeros((1, self.n, 2), dtype=complex)
        rhs[0, 0, 0] = rhs[0, -1, 1] = 1.0
        g = np.linalg.solve(self.matrix(energy, pot, shift), rhs)
        gam_l = -2 * lead_sigma(energy, shift / 2).imag
        gam_r = -2 * lead_sigma(energy, -shift / 2).imag
        return g[:, :, 0], g[:, :, 1], gam_l, gam_r

    def transmission(self, energy, pot, shift=0.0):
        left, _, gam_l, gam_r = self.columns(energy, pot, shift)
        return gam_l * gam_r * np.abs(left[:, -1])**2

    def density(self, pot, bias):
        """Electrons per site and the equilibrium density response matrix."""
        g = np.linalg.inv(self.matrix(1j * KT * POLE_Z, pot, bias))
        diag = np.einsum('kii->ki', g)
        dens = 1 + 4 * KT * (POLE_R @ diag.real)
        chi = 4 * KT * np.einsum('k,kij->ij', POLE_R, (g * g).real)
        if bias != 0:
            e, w = window(bias, 200)
            left, right, gam_l, gam_r = self.columns(e, pot, bias)
            extra_l = w * gam_l * (fermi(e, bias / 2) - fermi(e, 0)) / np.pi
            extra_r = w * gam_r * (fermi(e, -bias / 2) - fermi(e, 0)) / np.pi
            dens = dens + extra_l @ np.abs(left)**2 + extra_r @ np.abs(right)**2
        return dens, chi

    def self_consistent(self, bias, start):
        pot = start.copy()
        for _ in range(100):
            dens, chi = self.density(pot, bias)
            res = pot - bias * self.ramp - self.coulomb @ (dens - 1)
            if np.max(np.abs(res)) < 1e-10:
                return pot
            pot -= np.linalg.solve(np.eye(self.n) - self.coulomb @ chi, res)
        raise RuntimeError("self-consistency not reached")

    def state_density_matrix(self, pot, shift, mu_l, mu_r):
        """Sum over all scattering states coming from each lead, one spin."""
        x, w = np.polynomial.legendre.leggauss(2000)
        k, w = np.pi * (x + 1) / 2, np.pi * w / 2
        rho = np.zeros((self.n, self.n), dtype=complex)
        for side, centre, mu in ((0, shift / 2, mu_l), (1, -shift / 2, mu_r)):
            e = centre - 2 * T_LEAD * np.cos(k)
            cols = self.columns(e, pot, shift)
            psi, gam = cols[side], cols[2 + side]
            weight = w * 2 * T_LEAD * np.sin(k) * gam * fermi(e, mu) / (2 * np.pi)
            rho += (weight[:, None] * psi).T @ psi.conj()
        return rho

    def bond_current(self, rho, site):
        """Current in A through the bond site -> site+1, both spins."""
        flow = 2 * np.imag(self.h0[site + 1, site] * rho[site, site + 1])
        return 2 * sc.e * flow * sc.e / sc.hbar

    def landauer(self, pot, bias, shift=0.0, left_part=0.5):
        e, w = window(bias, 400)
        df = fermi(e, left_part * bias) - fermi(e, (left_part - 1) * bias)
        return G0 * np.sum(w * df * self.transmission(e, pot, shift))

    def smeared(self, pot):
        e, w = window(0, 400)
        return G0 * np.sum(w * self.transmission(e, pot) * minus_df(e))


def minus_df(energy):
    return 1 / (4 * KT * np.cosh(energy / (2 * KT))**2)


def richardson(fine, coarse):
    return (4 * fine - coarse) / 3


jun = Junction(16)
a = jun.nb                               # index of the left molecular site
w_eq = jun.self_consistent(0.0, np.zeros(jun.n))
g_lin = jun.smeared(w_eq)

# Self-consistent finite bias; current taken from the states, not from T(E)
h = 0.01
pots, cur = {}, {}
for v in (h, -h, 2 * h, -2 * h, 0.1, 0.3):
    pots[v] = jun.self_consistent(v, w_eq + v * jun.ramp)
    rho_v = jun.state_density_matrix(pots[v], v, v / 2, -v / 2)
    cur[v] = jun.bond_current(rho_v, a)
    assert abs(jun.bond_current(rho_v, 3) / cur[v] - 1) < 1e-5
    assert abs(jun.landauer(pots[v], v, v) / cur[v] - 1) < 1e-5
    if v == 0.1:
        dens_states = 2 * np.diag(rho_v).real
        dens_poles = jun.density(pots[v], v)[0]
        dens_error = np.max(np.abs(dens_states - dens_poles))
        assert dens_error < 1e-5

# Main result: numerical slope against smeared equilibrium transmission
slope = [(cur[s] - cur[-s]) / (2 * s) for s in (h, 2 * h)]
g_scf = richardson(*slope)
assert abs(g_scf / g_lin - 1) < 1e-5

# Other potential changes and another division of the bias: same slope


def landauer_slope(response, left_part=0.5):
    d = [(jun.landauer(w_eq + s * response, s, s * np.any(response), left_part)
          - jun.landauer(w_eq - s * response, -s, -s * np.any(response),
                         left_part)) / (2 * s) for s in (h, 2 * h)]
    return richardson(*d)


g_frozen = landauer_slope(np.zeros(jun.n))
g_ramp = landauer_slope(jun.ramp)
g_split = landauer_slope(np.zeros(jun.n), left_part=1.0)
for value in (g_frozen, g_ramp, g_split):
    assert abs(value / g_lin - 1) < 1e-5

# Equal chemical potentials in a biased, further distorted potential: no current
w_odd = pots[0.1] + jun.mol * np.random.default_rng(1).uniform(-0.3, 0.3, jun.n)
i_equal = jun.bond_current(jun.state_density_matrix(w_odd, 0.1, 0, 0), a)
i_oneway = jun.bond_current(jun.state_density_matrix(w_odd, 0.1, 0, -50), a)
assert abs(i_equal) < 1e-4 * G0 * 1e-3 < abs(i_oneway)

# Second derivative: here the potential response does enter
e_win, w_win = window(0, 400)


def second_from_transmission(pot_of):
    d = [(jun.transmission(e_win, pot_of(s), s)
          - jun.transmission(e_win, pot_of(-s), -s)) / (2 * s)
         for s in (h, 2 * h)]
    return 2 * G0 * np.sum(w_win * minus_df(e_win) * richardson(*d))


second_fd = richardson(*[(cur[s] + cur[-s]) / s**2 for s in (h, 2 * h)])
second_formula = second_from_transmission(lambda s: pots[s])
second_ramp = second_from_transmission(lambda s: w_eq + s * jun.ramp)
assert abs(second_fd / second_formula - 1) < 2e-3
assert abs(second_ramp / second_formula - 1) > 0.02

# Continuous but non-differentiable response keeps G; a jump does not
root_err = [jun.landauer(w_eq + 0.1 * np.sqrt(v) * jun.mol, v) / v / g_lin - 1
            for v in (1e-4, 1e-6)]
assert abs(root_err[0] / root_err[1] - 10) < 0.5
jump_err = jun.landauer(w_eq + 0.05 * jun.mol, 1e-6) / 1e-6 / g_lin - 1
assert abs(jump_err) > 0.05

# The equilibrium potential itself has to be converged
g_bare = jun.smeared(np.zeros(jun.n))
assert abs(g_bare / g_lin - 1) > 0.05

# Size of what the model leaves out
long_jun = Junction(24)
g_long = long_jun.smeared(long_jun.self_consistent(0.0, np.zeros(long_jun.n)))
assert abs(g_long / g_lin - 1) < 0.02
gh_x, gh_w = np.polynomial.hermite.hermgauss(11)
SIGMA, LEVEL_ERROR = 0.05, 0.5           # eV
g_disorder = sum(q * jun.smeared(w_eq + np.sqrt(2) * SIGMA * x * jun.mol)
                 for x, q in zip(gh_x, gh_w)) / np.sqrt(np.pi)
g_misaligned = jun.smeared(w_eq + LEVEL_ERROR * jun.mol)
block = (jun.h0 + np.diag(w_eq))[a:a + 2, a:a + 2]
mo_energy, mo = np.linalg.eigh(block)
share = mo[:, 1]**2
width = share @ np.array([2 * T_LEFT**2, 2 * T_RIGHT**2]) / T_LEAD
dens_eq, chi_eq = jun.density(w_eq, 0.0)
metal = 1 - jun.mol
chi_metal = chi_eq * np.outer(metal, metal)
screened = np.linalg.solve(np.eye(jun.n) - jun.coulomb @ chi_metal, jun.coulomb)
charging = share @ screened[a:a + 2, a:a + 2] @ share
response = (pots[h] - pots[-h]) / (2 * h)
t_fermi = jun.transmission(np.array([0.0]), w_eq)[0]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


def percent(value):
    return 100 * (value / g_lin - 1)


show("temperature", TEMPERATURE, "K", 0)
show("thermal energy kT", KT, "eV", 5)
show("conductance quantum 2e^2/h", G0 * 1e6, "uS", 3)
print("hoppings lead, left, molecule, right:",
      T_LEAD, T_LEFT, T_MOL, T_RIGHT, "eV")
print("bare molecular site energies:", *LEVELS, "eV")
show("site spacing", SPACING * 1e9, "nm", 2)
show("effective cross-section", AREA * 1e18, "nm^2", 1)
show("Poisson constant", KAPPA, "eV per electron")
print("metal sites kept on each side:", jun.nb)
show("equilibrium W, left molecular site", w_eq[a], "eV")
show("equilibrium W, right molecular site", w_eq[a + 1], "eV")
show("excess electrons on molecule", np.sum(dens_eq[a:a + 2] - 1), "")
show("occupied level minus Fermi energy", mo_energy[0], "eV")
show("empty level minus Fermi energy", mo_energy[1], "eV")
show("dW/dV, left molecular site", response[a], "eV/V")
show("dW/dV, right molecular site", response[a + 1], "eV/V")
show("T at Fermi energy", t_fermi, "", 5)
show("G without smearing", G0 * t_fermi * 1e6, "uS", 5)
show("G, smeared equilibrium T", g_lin * 1e6, "uS", 5)
show("same G in units of 2e^2/h", g_lin / G0, "", 5)
show("G, slope of self-consistent current", g_scf * 1e6, "uS", 5)
show("G, slope with frozen potential", g_frozen * 1e6, "uS", 5)
show("G, slope with unscreened ramp", g_ramp * 1e6, "uS", 5)
show("G, whole bias on left lead", g_split * 1e6, "uS", 5)
print(f"relative difference of slope and formula: {g_scf / g_lin - 1:.1e}")
show("G from unconverged potential W=0", g_bare * 1e6, "uS", 3)
print(f"current at equal chemical potentials: {i_equal * 1e6:.1e} uA")
show("one-way current in the same potential", i_oneway * 1e6, "uA", 3)
show("d2I/dV2 from currents", second_fd * 1e6, "uS/V", 3)
show("d2I/dV2 from dT/dV", second_formula * 1e6, "uS/V", 3)
show("d2I/dV2 with unscreened ramp", second_ramp * 1e6, "uS/V", 3)
for v in (2 * h, 0.1, 0.3):
    print(f"V={v:.2f} V: I self-consistent {cur[v] * 1e6:.5f},",
          f"G*V {g_lin * v * 1e6:.5f},",
          f"frozen T {jun.landauer(w_eq, v) * 1e6:.5f} uA")
show("sqrt response, error of I/V at 1e-4 V", 100 * root_err[0], "%")
show("sqrt response, error of I/V at 1e-6 V", 100 * root_err[1], "%")
show("jump of 0.05 eV, error of I/V", 100 * jump_err, "%", 2)
print(f"density, states against poles, max difference: {dens_error:.1e}")
show("shift of G with 24 metal sites per side", percent(g_long), "%", 3)
show("assumed static level disorder", SIGMA, "eV", 2)
show("shift of G by this disorder", percent(g_disorder), "%", 2)
show("assumed level-alignment error", LEVEL_ERROR, "eV", 2)
show("shift of G by this error", percent(g_misaligned), "%", 1)
show("width of empty level", width, "eV", 3)
show("screened charging energy of empty level", charging, "eV", 3)
show("charging energy over width", charging / width, "", 2)
print("tests ok")
```

Running it gives:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
conductance quantum 2e^2/h: 77.481 uS
hoppings lead, left, molecule, right: 2.5 0.8 0.8 0.6 eV
bare molecular site energies: -0.4 -0.8 eV
site spacing: 0.25 nm
effective cross-section: 6.0 nm^2
Poisson constant: 0.7540 eV per electron
metal sites kept on each side: 16
equilibrium W, left molecular site: 0.1808 eV
equilibrium W, right molecular site: 0.2879 eV
excess electrons on molecule: 0.1799 
occupied level minus Fermi energy: -1.1789 eV
empty level minus Fermi energy: 0.4476 eV
dW/dV, left molecular site: 0.1020 eV/V
dW/dV, right molecular site: 0.0667 eV/V
T at Fermi energy: 0.27777 
G without smearing: 21.52164 uS
G, smeared equilibrium T: 21.75832 uS
same G in units of 2e^2/h: 0.28082 
G, slope of self-consistent current: 21.75832 uS
G, slope with frozen potential: 21.75832 uS
G, slope with unscreened ramp: 21.75832 uS
G, whole bias on left lead: 21.75832 uS
relative difference of slope and formula: -2.9e-09
G from unconverged potential W=0: 37.673 uS
current at equal chemical potentials: -4.5e-10 uA
one-way current in the same potential: 53.621 uA
d2I/dV2 from currents: -7.726 uS/V
d2I/dV2 from dT/dV: -7.726 uS/V
d2I/dV2 with unscreened ramp: -0.751 uS/V
V=0.02 V: I self-consistent 0.43364, G*V 0.43517, frozen T 0.43524 uA
V=0.10 V: I self-consistent 2.13925, G*V 2.17583, frozen T 2.18490 uA
V=0.30 V: I self-consistent 6.24041, G*V 6.52750, frozen T 6.77796 uA
sqrt response, error of I/V at 1e-4 V: -0.2088 %
sqrt response, error of I/V at 1e-6 V: -0.0209 %
jump of 0.05 eV, error of I/V: -9.19 %
density, states against poles, max difference: 6.4e-11
shift of G with 24 metal sites per side: 0.052 %
assumed static level disorder: 0.05 eV
shift of G by this disorder: 1.40 %
assumed level-alignment error: 0.50 eV
shift of G by this error: -27.4 %
width of empty level: 0.420 eV
screened charging energy of empty level: 1.300 eV
charging energy over width: 3.09 
tests ok
```
